\section*{Charge order in LuFe2O4 is not yet ferroelectricity}

\section{The argument under review}

The manuscript argues as follows. In LuFe$_2$O$_4$ the iron has mean valence $2.5+$. On cooling, Fe$^{2+}$ and Fe$^{3+}$ order, and superlattice reflections appear at $(1/3,1/3,l)$. The iron bilayers are found to be alternately rich in Fe$^{2+}$ and in Fe$^{3+}$, hence alternately negative and positive. An arrow drawn from a negative bilayer to the next positive one is a dipole, so the crystal has a polarization along $c$. A very large low-frequency permittivity is offered as confirmation, and the material is declared a ferroelectric.

The observations may all be correct, but the conclusion does not follow from them. A ferroelectric needs a polar state and a second state, with a different polarization, that a field can reach. Charge order lowers the translation symmetry. Whether it also removes inversion depends on how the charges are arranged within and between the bilayers.

\section{Which arrangements have an inversion centre?}

I use hexagonal axes with $|\mathbf a_1|=|\mathbf a_2|=a$ at $120^\circ$, and fractional coordinates. The parent lattice is rhombohedral; its translations $\mathbf T$ include $\mathbf t=(-1/3,-2/3,1/3)$. The iron sites are $\mathbf T+(0,0,z)$ and $\mathbf T-(0,0,z)$. They form bilayers of spacing $L$ and thickness $d$,
\begin{equation}
L=\frac c3,\qquad d=\left(2z-\frac13\right)c ,
\end{equation}
with lutetium planes midway between them. Let each site carry the label
\begin{equation}
k=6\,\mathbf Q\cdot\mathbf T \pmod 6,\qquad \mathbf Q=(1/3,1/3,3/2).
\end{equation}
Translations with $k=0$ preserve every arrangement considered here; I call them the ordered lattice. Its cell holds six parent cells, with representatives $\mathbf T_k=k\mathbf t$, and spans two bilayers. A few of the parallel arrangements below also repeat under translations with $k=3$, and so have a smaller primitive cell. Since $\mathbf a_1$ and $\mathbf a_2$ both have label 2, the three inequivalent sites of one layer have labels of equal parity. An arrangement is therefore two rows of six bits, $f_+(k)$ and $f_-(k)$, with 1 for Fe$^{3+}$ and 0 for Fe$^{2+}$. The upper layer of a bilayer holds $f_+$ sites of one parity, the lower layer $f_-$ sites of the other.

I assume ideal iron positions, integer valences, and one or two Fe$^{3+}$ among the three sites of each layer. Neutrality requires six Fe$^{3+}$ in four layers, so two layers have two and two have one. There are $\binom42=6$ ways to choose these layers, and three places for the minority ion in each layer, giving $6\times3^4=486$ arrangements. They fall into three classes of 162:
\begin{itemize}
\item parallel: each bilayer has unlike layers, and all the bilayer dipoles point the same way;
\item antiparallel: the bilayer dipoles alternate;
\item charged: the two layers of a bilayer are alike, and the bilayer charges alternate.
\end{itemize}

An inversion of the parent crystal is $\mathbf r\to\mathbf T_0-\mathbf r$. It sends $\mathbf T+(0,0,z)$ to $(\mathbf T_0-\mathbf T)-(0,0,z)$. If $\mathbf T_0$ has label $s$, the charge pattern survives when
\begin{equation}
f_+(k)=f_-(s-k)\quad\text{for all }k .
\label{rule}
\end{equation}
The centre lies at $\mathbf T_0/2$: in a lutetium plane for even $s$, in the midplane of a bilayer for odd $s$.

Equation (\ref{rule}) demands equally many Fe$^{3+}$ in both rows. Parallel bilayers have four in one row and two in the other, so none of them has an inversion centre.

For the charged class, let the even labels of $f_+$ and the odd labels of $f_-$ form the Fe$^{3+}$-rich bilayer. Let $k_0$ and $k_2$ label its two Fe$^{2+}$ ions. In the other bilayer let $k_1$ (in $f_+$, odd) and $k_3$ (in $f_-$, even) label the two Fe$^{3+}$ ions. Inversion must exchange the members of each pair, so
\begin{equation}
k_0+k_2\equiv k_1+k_3\equiv s\pmod 6 .
\label{registry}
\end{equation}
Three of the labels are free and the fourth is fixed. This leaves $27$ of $81$ arrangements, or $54$ of $162$ when the other sign of the bilayer charges is included. The antiparallel class gives the same count, with an even $s$.

Thus charged bilayers can be nonpolar, but charged stacking alone does not make them so. The in-plane registry decides.

\section{What does inversion say about polarization?}

For integer ionic charges $Z_i e$ in a cell of volume $V$,
\begin{equation}
\mathbf P=\frac eV\sum_i Z_i\mathbf r_i ,
\end{equation}
defined modulo quanta $e\mathbf R/V$, because any ion may be replaced by its copy one ordered-lattice vector $\mathbf R$ away. If inversion is a symmetry, $\mathbf T_0-\mathbf r_i$ is again the position of an ion of the same charge, up to a lattice vector. Summing over the cell,
\begin{equation}
\sum_i Z_i(\mathbf T_0-\mathbf r_i)=\sum_i Z_i\mathbf r_i+\mathbf R' .
\end{equation}
The term in $\mathbf T_0$ vanishes by neutrality, so $2\sum_i Z_i\mathbf r_i=-\mathbf R'$. Hence $2\mathbf P$ is a quantum, and $\mathbf P$ and $-\mathbf P$ describe the same bulk state. This is all that inversion symmetry requires of the polarization; the dipole of a chosen cell need not vanish.

For the charged class the converse also holds. Start with Fe$^{2+}$ on every iron site. Each parent cell then has charge $3+2\times2-4\times2=-1$, and its $\pm z$ contributions cancel, so its moment is $-\mathbf T_k$. Adding the Fe$^{3+}$ charges gives
\begin{equation}
\sum_i Z_i\mathbf r_i=\sum_{\mathrm{Fe}^{3+}}\mathbf T-\sum_{k=0}^5\mathbf T_k ,
\label{moment}
\end{equation}
where the terms in $z$ cancel because each row has three Fe$^{3+}$. The last sum has label $15$. Twice the moment is an ordered-lattice vector when twice its label is a multiple of six, that is, when the Fe$^{3+}$ labels add to a multiple of three. Their sum is
\begin{equation}
(6-k_0)+k_1+(9-k_2)+k_3\equiv k_1+k_3-k_0-k_2\pmod 3 .
\end{equation}
Both $k_0+k_2$ and $k_1+k_3$ are odd, so their difference is even. If it is divisible by three it is divisible by six, which is condition (\ref{registry}). The remaining 108 charged arrangements therefore have no inversion centre. In general that is not enough to make a crystal polar: zincblende has no inversion centre and is nonpolar. Here, however, the ordered lattice has no threefold axis. A threefold rotation about $c$ takes its vector $(1/3,-1/3,2/3)$ to $(1/3,2/3,2/3)$, and the difference, $\mathbf a_2$, has label 2. The point operations left are those of $2/m$. Without inversion the point group can only be $1$, $2$ or $m$, and each of these allows a polarization, so these 108 arrangements are polar. In this rigid-ion model the fractional part of their polarization lies in the plane, because the moment (\ref{moment}) is a parent translation of even label: the Fe$^{3+}$ labels add to an odd number, and 15 is odd. Its $c$ component is therefore an even multiple of $L$, which is a whole number of quanta.

\section{A nonpolar charged stack, written out}

Consider
\begin{equation}
f_+=110001,\qquad f_-=001110,\qquad k=0,\ldots,5 .
\end{equation}
The even labels of $f_+$ contain one Fe$^{3+}$ ($k=0$), and so do the odd labels of $f_-$ ($k=3$): this bilayer is Fe$^{2+}$-rich. The other has two Fe$^{3+}$ in each layer, at $k=1,5$ and $k=2,4$. Relative to the mean valence, the bilayer charges per tripled in-plane cell are $-e$ and $+e$.

Rule (\ref{rule}) holds with $s=3$: the Fe$^{3+}$ labels $0,1,5$ of $f_+$ go to $3,2,-2\equiv4$, which are those of $f_-$. The centre lies in a bilayer midplane. There is also a twofold axis. The rotation $(x,y,z)\to(y,x,-z)$ exchanges the rows and changes $6\mathbf Q\cdot\mathbf T$ by $-18T_z$, a multiple of six because $T_z$ is a multiple of $1/3$. It preserves labels, and since $f_+(k)=f_-(k+3)$, a further translation of label 3 completes the symmetry. The point group is $2/m$.

Now move one Fe$^{3+}$ within its layer, from $k=3$ to $k=5$ in $f_-$, giving $f_-=001011$. Every layer charge is unchanged. The Fe$^{3+}$ labels used to add to $15$; they now add to $17$, which is not a multiple of three. The new arrangement is polar. A list of bilayer charges cannot distinguish these two crystals.

\section{Where does the manuscript's dipole come from?}

I take rough lattice parameters $a=0.344$ nm, $c=2.53$ nm and $z=0.215$. Then $d=0.245$ nm, $L=0.843$ nm, the tripled in-plane area is $S=3\sqrt3a^2/2=0.307$ nm$^2$, and $V=2SL=0.519$ nm$^3$.

Cut the centrosymmetric example at a lutetium plane so that the negative bilayer comes first. The charges $\mp e$ are a distance $L$ apart, and
\begin{equation}
\frac{eL}{V}=\frac{e}{2S}=26.1\ \mu\text{C/cm}^2 .
\end{equation}
Cut at the next lutetium plane and the positive bilayer comes first: the result is $-26.1\ \mu$C/cm$^2$. The crystal has not changed. The two values differ by $e/S=52.1\ \mu$C/cm$^2$, which is the quantum along $c$, since the ordered cell has height $2L$ and $e(2L)/V=e/S$.

The arrow also leaves out the mean-valence background. Per area $S$ and spacing $L$ there are three formula units: a lutetium plane of charge $+9e$, and an iron--oxygen slab of charge $(6\times2.5-12\times2)e=-9e$ centred $L/2$ above it. For lutetium at $0$ and $L$, the background moment is
\begin{equation}
9e(0+L)-9e\left(\frac L2+\frac{3L}2\right)=-9eL ,
\end{equation}
or $-9e/(2S)$ per volume, an odd number of half quanta. Added to $\pm e/(2S)$ it gives a whole number of quanta, equivalent to zero. This agrees with (\ref{moment}), where both sums have label 15. A finite slab ending on one particular bilayer can have a real dipole, but that belongs to its surfaces and is no evidence of bulk ferroelectricity.

Parallel polar bilayers are different. If the upper layer has two Fe$^{3+}$ and the lower one, moving one electron per area $S$ up through $d$ reverses the layer charges. The polarization changes by $-ed/(SL)$. Measured from the midpoint of this change, the end states have opposite $c$ components, so
\begin{equation}
P_c=\frac{ed}{2SL}=\frac{e}{2S}\,\frac dL
=26.06\times\frac{0.2446}{0.8433}=7.56\ \mu\text{C/cm}^2 .
\end{equation}
The specified path, a transfer within each bilayer, fixes the branch. Such a state is polar; it is ferroelectric if a field can drive the transfer before the sample conducts or breaks down.

\section{Can the reflections decide?}

The mere presence of the $(1/3,1/3,l)$ satellites cannot. In every layer one ion differs from the other two, so each layer contributes an in-plane Fourier amplitude of unit size. The four layers lie at different heights in the period. Their phase factors, as functions of $l=0,3/2,3,\ldots$, are linearly independent and cannot cancel at every $l$. All 486 arrangements, polar or not, have such satellites at some $l$, though not always at both kinds: the 18 parallel arrangements with the smaller cell lack the half-integer $l$, while 18 charged ones (the centrosymmetric example above among them) and 18 antiparallel ones lack the integer $l$. Their intensities do depend on the in-plane registry, and so carry information that a refinement can use.

The reflections $(0,0,l)$ with $l=3/2$ or $9/2$ say more. Each layer has charge $\pm e/2$ per area $S$. Its distance $\pm d/2$ from the bilayer centre gives a phase $e^{\pm i\pi ld/c}$, and successive bilayers differ by the factor $e^{2\pi il/3}=-1$. In a charged stack the two layer terms add to a cosine, and the alternating bilayer charge cancels the factor $-1$. In an antiparallel stack they give a sine, and the alternating dipole again cancels it. In a parallel stack the two bilayers cancel. In units of $e^2$ the charge-contrast intensities are
\begin{equation}
I_{\rm ch}=4\cos^2\frac{\pi ld}{c},\qquad
I_{\rm anti}=4\sin^2\frac{\pi ld}{c},\qquad I_{\rm par}=0 .
\end{equation}
At $l=3/2$ the charged and antiparallel values are $3.23$ and $0.77$; at $l=9/2$ they are $0.16$ and $3.84$. The ratio of the two reflections separates these classes if charge contrast can be isolated from atomic displacements, which this estimate omits. That is a severe condition for X-rays: opposite shifts of successive lutetium planes by only 1 pm give an amplitude comparable to the charge contrast at $l=3/2$ and larger than it at $l=9/2$. It still does not settle polarity, since both classes have polar and nonpolar members. That needs the in-plane registry, from a full refinement.

\section{Does electrostatics choose the stack?}

Treat each layer as a sheet of charge density $\pm\sigma$, $\sigma=e/(2S)$, in a uniform medium of permittivity $\varepsilon=\varepsilon_0\varepsilon_r$, with zero macroscopic field. The field jumps by $\sigma/\varepsilon$ at each sheet. For parallel bilayers, zero average field requires magnitudes $(\sigma/\varepsilon)(1-d/L)$ inside the bilayers and $(\sigma/\varepsilon)d/L$ between them, with opposite signs. The energy per bilayer and area $S$ is
\begin{align}
U_{\rm par}&=\frac{\sigma^2S}{2\varepsilon}
\left[d\left(1-\frac dL\right)^2+(L-d)\frac{d^2}{L^2}\right]\nonumber\\
&=\frac{\sigma^2S}{2\varepsilon}\,d\left(1-\frac dL\right),
\end{align}
because $L-d=L(1-d/L)$. Antiparallel bilayers have field $\pm\sigma/\varepsilon$ inside and none between. Charged bilayers have none inside and $\pm\sigma/\varepsilon$ between. Hence
\begin{equation}
U_{\rm anti}=\frac{\sigma^2S}{2\varepsilon}d,\qquad
U_{\rm ch}=\frac{\sigma^2S}{2\varepsilon}(L-d).
\end{equation}

With a rough $\varepsilon_r=10$ and six iron ions per bilayer and area $S$, the antiparallel and charged stacks lie $8.7$ and $52.1$ meV per iron above the parallel one. Ewald sums over the discrete sites, averaged over each class, give $8.7$ and $51.9$ meV. Within the charged class, the mean and the lowest energy agree to within $0.01$ meV per iron, so this model gives hardly any preference for the registry that decides polarity.

This ranking covers only the 486 arrangements. Outside that family the same point-charge energy goes lower still: a stripe order, with alternating rows of Fe$^{2+}$ and Fe$^{3+}$ in every layer, lies about 5 meV per iron below the best parallel stack when its layers are stacked in the most favourable way; other stackings of the same stripes lie up to 8 meV above it. Within the family, the preference for parallel bilayers depends on the electrical boundary. With no compensating surface charge, the field between them vanishes and the field inside is $\sigma/\varepsilon$. The energy rises to $U_{\rm anti}$, and the advantage over the antiparallel stack is gone. The average field is then $P_c/\varepsilon=8.5$ MV/cm, or $0.72$ V per bilayer. This is an ideal insulating limit: in a narrow-gap crystal many bilayers thick, charge would flow and screen such a field.

\section{The material and the electrical evidence}

In real LuFe$_2$O$_4$ charge order sets in somewhat above room temperature, and structural refinements have supported charged bilayers in a centrosymmetric monoclinic cell. The example above has the corresponding point group, but I do not offer it as a refined structure. That the point-charge energy disfavours the charged class shows the limits of that energy: it omits lattice relaxation, covalency and spin. Real valences also differ by less than one electron. This does not spoil the nonpolar result, which rests on symmetry, and it does not simply scale down the $7.56\ \mu$C/cm$^2$ of the parallel stack: if the difference is made up on the ligands with its centre at each iron, a whole electron still moves through $d$. The five oxygens around an iron are not quite centred on it: with rough oxygen heights $0.292$ and $0.128$ their centroid lies $0.02$ nm toward the bilayer midplane, and sharing half of the transferred charge equally among them lowers the value to about $7.0\ \mu$C/cm$^2$. That value remains a rigid-ion estimate, and displacements change it: shifting all iron ions, of mean charge $2.5e$, by 1 pm against the rest adds $0.93\ \mu$C/cm$^2$.

The permittivity needs a separate explanation. Take a rough resistivity $\rho=100\ \Omega\,$cm, a sample of length $\ell=1$ mm, and a blocking layer of width $w=50$ nm at each contact, all with $\varepsilon_r=10$. At low frequency the bulk conducts and the voltage falls across the contacts. The capacitance per area is $\varepsilon/(2w)$, but it is read as $\varepsilon_0\varepsilon_{\rm app}/\ell$, so
\begin{equation}
\varepsilon_{\rm app}=\varepsilon_r\frac{\ell}{2w}
=10\times\frac{10^{-3}}{10^{-7}}=10^5 .
\end{equation}
This requires the bulk impedance $\rho\ell$ to be small beside $2w/(\omega\varepsilon)$, both per unit area. The condition holds at 1 kHz, where the full series circuit also gives $1.0\times10^5$. At 1 GHz the real part of the apparent permittivity of the same circuit is $10$, with a conduction loss of about $18$ beside it. A nonpolar crystal can thus show a very large low-frequency permittivity.

A polarization loop also suffers from the bulk conduction. At voltages low enough for the blocking contacts above to withstand, the bulk field after a voltage step decays in about $\varepsilon\rho\,\ell/(2w)=0.9\ \mu$s. This is far less than half a period at 1 kHz, so the contacts screen the bulk for nearly the whole cycle. An applied 10 kV/cm, or 1 kV across the sample, would put 100 MV/cm on these thin layers, far above breakdown. If the contacts pass current instead, a constant 10 kV/cm in the bulk for half a period at 1 kHz passes $5\times10^4\ \mu$C/cm$^2$, while reversing the parallel stack would move $2P_c=15\ \mu$C/cm$^2$. With a rough heat capacity of 3 J/(cm$^3$\,K) and no heat loss, the sample would warm at $0.33$ K/$\mu$s, or about 170 K in half a period. Both estimates hold $\rho$ fixed; in a semiconductor the heating would lower $\rho$ and raise the leakage further. Colder, more resistive samples reduce these effects, but at this field and frequency the leakage charge falls to $2P_c$ only near $\rho=3\times10^5\ \Omega\,$cm.

To support the claim, the manuscript needs a refinement that establishes a polar structure, and a reversible bulk polarization separated from leakage and contacts. The presence of satellites, the alternating bilayer charges and the low-frequency permittivity do not supply either.

Numerical values quoted here were computed with a short program.
